# The X^-3 Law of the Principal Expansion and Truncation in l: a numerical check

```python
"""Principal expansion versus partial-wave expansion of a two-electron ion.

Result under test: in second order of 1/Z the natural orbital (n,l) contributes
e(n,l) ~ -f((l+1/2)/n) / n^6, so that a shell contributes -A/n^4 and the
remainder after shell X is -(A/3)/X^3.  Keeping all radial functions and
truncating l < X leaves -(B/3)/X^3 with B = 45/256.
Symbols: lengths in bohr/Z, energies E2 in hartree (independent of Z),
psi0 = exp(-r1-r2)/pi, h = one-electron hydrogenic Hamiltonian, eps0 = -1/2,
c = natural amplitudes of the first-order pair function.
f, A, B come from phase-space quantization; the checks come from a radial grid
solution of the pair equation and from a basis with explicit r12, whose
energy is an upper bound to E2.
"""
from functools import lru_cache
from math import factorial
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_legendre, lambertw, roots_jacobi

# ---------- semiclassical natural orbitals, k(r) = K exp(-r/2) ----------
N_THETA = 1000
THETA = (np.arange(N_THETA) + 0.5) * np.pi / N_THETA


def torus(q):
    """For q = lambda/K return n/K and the orbit average of k^2/K^2."""
    inner = -2 * lambertw(-q / 2, 0).real
    outer = -2 * lambertw(-q / 2, -1).real
    half = (outer - inner) / 2
    r = (inner + outer) / 2 - half * np.cos(THETA)
    g = np.exp(-r / 2)
    kr = np.sqrt(g**2 - (q / r)**2)
    nu = q + half * np.sum(kr * np.sin(THETA)) / N_THETA
    weight = g**2 * np.sin(THETA) / kr
    return nu, np.sum(weight * g**2) / np.sum(weight)


def scaled_orbital(x):
    """For x = lambda/n return f = n^6 |e| and n^4 |c|."""
    top = 2 / np.e * (1 - 1e-6)
    q = brentq(lambda t: t / torus(t)[0] - x, 1e-4, top)
    nu, k2 = torus(q)
    return 16 * k2 * nu**6, 4 * nu**4


nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2
f_nodes = np.array([scaled_orbital(x)[0] for x in nodes])
A = np.sum(weights * 2 * nodes * f_nodes)
B_from_f = np.sum(weights * 2 * nodes**4 * f_nodes)
B = 6 * np.pi**2 * quad(lambda r: (np.exp(-2*r) / np.pi)**2 * r**5, 0, 40)[0]

# ---------- upper bounds to E2, basis s^i t^j u^k with u = r12 ----------
mp.mp.dps = 45


@lru_cache(maxsize=None)
def integral(a, b, c):
    """Integral of exp(-2s) s^a t^b u^c over 0 < t < u < s."""
    p = a + b + c + 2
    return mp.mpf(factorial(p)) / (mp.mpf(2)**(p+1) * (b+1) * (b+c+2))


def energy_form(p, q):
    """Matrix element of H0-E0 between psi0*p and psi0*q."""
    i, j, k = p
    ii, jj, kk = q
    a, b, c = i + ii, j + jj, k + kk
    m = integral
    return (i*ii * (m(a, b, c+1) - m(a-2, b+2, c+1))
            + j*jj * (m(a+2, b-2, c+1) - m(a, b, c+1))
            + k*kk * (m(a+2, b, c-1) - m(a, b+2, c-1))
            + (i*kk + k*ii) * (m(a, b, c+1) - m(a, b+2, c-1))
            + (j*kk + k*jj) * (m(a+2, b, c-1) - m(a, b, c+1)))


def explicit_r12_energies(degree):
    """Upper bound for every total degree, from one symmetric elimination."""
    basis = [(i, j, k) for i in range(degree+1)
             for j in range(0, degree+1-i, 2)
             for k in range(degree+1-i-j) if i+j+k > 0]
    basis.sort(key=sum)
    size = len(basis)
    norm = integral(2, 0, 1) - integral(0, 2, 1)
    e1 = (integral(2, 0, 0) - integral(0, 2, 0)) / norm
    rows = []
    for p, (i, j, k) in enumerate(basis):
        source = (integral(i+2, j, k) - integral(i, j+2, k)
                  - e1 * (integral(i+2, j, k+1) - integral(i, j+2, k+1)))
        rows.append([energy_form(basis[p], basis[q])
                     for q in range(p, size)] + [source])
    energy, bounds = mp.mpf(0), {}
    for p in range(size):
        row = rows[p]
        energy -= row[-1]**2 / row[0]
        bounds[sum(basis[p])] = float(energy / norm)
        for i in range(1, size-p):
            factor = row[i] / row[0]
            rows[p+i] = [a - factor*b for a, b in zip(rows[p+i], row[i:])]
    return bounds


bounds = explicit_r12_energies(10)

# ---------- radial grid: Lobatto functions on a mapped interval ----------
ORDER, R_MAX, SCALE, N_MAX = 240, 40.0, 3.0, 32
x = np.concatenate(([-1.0], np.sort(roots_jacobi(ORDER-1, 1, 1)[0]), [1.0]))
leg = eval_legendre(ORDER, x)
w = 2 / (ORDER * (ORDER+1) * leg**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
D = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(D, 0.0)
D[0, 0], D[-1, -1] = -ORDER*(ORDER+1)/4, ORDER*(ORDER+1)/4
beta = 2 * SCALE / R_MAX
r_all = SCALE * (1+x) / (1-x+beta)
slope = SCALE * (2+beta) / (1-x+beta)**2
root_w = np.sqrt(w * slope)[1:-1]
r = r_all[1:-1]
kinetic = ((D.T * (w/slope)) @ D)[1:-1, 1:-1] / np.outer(root_w, root_w)
kinetic = (kinetic + kinetic.T) / 2
R1s = 2 * np.exp(-r)

blocks, singles = [], 0.0
shell = np.zeros(N_MAX+1)
wave = np.zeros(N_MAX)
for l in range(N_MAX):
    radial = kinetic + np.diag(l*(l+1) / r**2)
    edge = root_w * r * (r/R_MAX)**l
    green = np.linalg.inv(radial) + np.outer(edge, edge)/((2*l+1)*R_MAX)
    V = np.outer(R1s, R1s) * (green + green.T) / 2
    eps, U = np.linalg.eigh(radial/2 - np.diag(1/r))
    V = U.T @ V @ U
    if l == 0:
        eps_1s = eps[0]
        singles = -2 * np.sum(V[0, 1:]**2 / (eps[1:] - eps[0]))
        eps, V = eps[1:], V[1:, 1:]
    C = -V / (eps[:, None] + eps[None, :] + 1)
    c, orbitals = np.linalg.eigh(C)
    e = c * np.einsum('ai,ab,bi->i', orbitals, V, orbitals)
    first = max(l+1, 2)
    for n in range(first, N_MAX+1):
        shell[n] += (2*l+1) * e[n-first]
    wave[l] = (2*l+1) * np.sum(C*V)
    blocks.append((eps, V, c, orbitals, e, first))

l_tail = -B / (3 * N_MAX**3)
E_corr = np.sum(wave) + l_tail
E2 = singles + E_corr


def principal(X):
    return np.sum(shell[:X+1])


def partial_wave(X):
    return np.sum(wave[:X])


def reoptimized(X):
    """Pair energy when all amplitudes inside shells n <= X are re-solved."""
    total = 0.0
    for l in range(X):
        eps, V, _, orbitals, _, first = blocks[l]
        P = orbitals[:, :X-first+1]
        if P.shape[1] == 0:
            continue
        levels, W = np.linalg.eigh((P.T * eps) @ P)
        v = W.T @ (P.T @ V @ P) @ W
        total -= (2*l+1)*np.sum(v**2/(levels[:, None]+levels[None, :]+1))
    return total


def two_point(energy, X, shift=0.0):
    a, b = (X+shift)**3, (X-1+shift)**3
    return (a*energy(X) - b*energy(X-1)) / (a-b)


# loss of the Hylleraas functional on cutting off the p block after 3 orbitals
eps, V, c, orbitals, e, _ = blocks[1]
C_cut = (orbitals[:, :3] * c[:3]) @ orbitals[:, :3].T
J_cut = 2*np.sum(C_cut*V) + 2*np.sum(C_cut * ((eps+0.5)[:, None]*C_cut))
loss_direct = J_cut - wave[1]/3
loss_sum = -np.sum(e[3:])


def orbital_check(n, l):
    _, _, c, _, e, first = blocks[l]
    f, amp = scaled_orbital((l+0.5)/n)
    i = n - first
    return n**6*abs(e[i]), f, n**4*abs(c[i]), amp


# ---------- output ----------
ev = physical_constants['Hartree energy in eV'][0]
for degree in (6, 8, 10):
    print(f"E2 upper bound, r12 basis, degree {degree}: "
          f"{bounds[degree]:.8f} hartree")
print(f"E2 total, grid plus l tail: {E2:.7f} hartree")
print(f"l tail beyond l=31: {l_tail*1e6:.2f} microhartree")
print(f"1s relaxation (singles) part: {singles:.7f} hartree")
print(f"correlation part: {E_corr:.7f} hartree = {E_corr*ev:.4f} eV")
print(f"B, from cusp integral: {B:.6f} hartree")
print(f"B, from sum rule over f: {B_from_f:.6f} hartree")
print(f"A, shell coefficient: {A:.5f} hartree")
print(f"ratio A/B: {A/B:.4f} (constant f: {5/2})")
print(f"smallest, largest f on the x nodes: "
      f"{f_nodes.min():.4f}, {f_nodes.max():.4f} hartree")
for xx in (0.1, 0.3, 0.5, 0.7, 0.9):
    print(f"f({xx}) = {scaled_orbital(xx)[0]:.4f} hartree")
print("n l: n^6|e| grid, f (hartree); n^4|c| grid, theory")
for n, l in ((16, 8), (16, 12), (16, 15), (32, 0), (32, 8),
             (32, 16), (32, 24), (32, 31)):
    a1, a2, a3, a4 = orbital_check(n, l)
    print(f"{n} {l}: {a1:.4f}, {a2:.4f}; {a3:.4f}, {a4:.4f}")
e16, e32 = blocks[8][4][16-9], blocks[16][4][32-17]
exponent = np.log(e32/e16) / np.log(2)
print(f"exponent of e from (16,8) to (32,16): {exponent:.3f}")
for n in (4, 8, 16, 32):
    print(f"n^4 |E_shell|, n={n}: {n**4*abs(shell[n]):.4f} hartree")
l1, l2 = 8.5, 16.5
y1, y2 = -wave[8]*l1**4, -wave[16]*l2**4
B_grid = (y2*l2**2 - y1*l1**2) / (l2**2 - l1**2)
print(f"(l+1/2)^4 |E_l|, l=8, 16: {y1:.5f}, {y2:.5f} hartree")
print(f"B from grid, l to infinity: {B_grid:.5f} hartree")
print("X: missing energy (microhartree) principal, l only; ratio")
missing = {}
for X in (4, 6, 8, 16):
    tp, tl = principal(X)-E_corr, partial_wave(X)-E_corr
    missing[X] = (tp, tl)
    print(f"{X}: {tp*1e6:.1f}, {tl*1e6:.1f}; {tp/tl:.3f}")
relax = max(abs(reoptimized(X)-principal(X)) for X in (4, 8, 16))
print(f"largest gain by re-optimization, X=4, 8, 16: {relax:.1e} hartree")
errors = {}
for name, energy, shift in (("principal", principal, 0.0),
                            ("principal, X+1/2", principal, 0.5),
                            ("l only", partial_wave, 0.0)):
    value = two_point(energy, 6, shift)
    errors[name] = (abs(energy(6)-E_corr), abs(value-E_corr))
    print(f"{name}: E(5), E(6) = {energy(5):.7f}, {energy(6):.7f} hartree")
    print(f"  extrapolated {value:.7f} hartree, "
          f"error {(value-E_corr)*1e6:.2f} microhartree")
print(f"cut p block, loss: {loss_direct:.8f}, {loss_sum:.8f} hartree")

# ---------- tests ----------
assert abs(eps_1s + 0.5) < 1e-6
assert bounds[10] < bounds[8] < bounds[6]
assert 0 < bounds[10] - E2 < 1e-6          # smaller than the l tail
assert abs(B - 45/256) < 1e-10
assert abs(B_from_f/B - 1) < 2e-3          # quadrature over x
assert abs(B_grid/B - 1) < 4e-3            # next inverse powers of l
assert abs(loss_direct - loss_sum) < 1e-9
assert relax < 1e-9


def worst(n, ls):
    rows = [orbital_check(n, l) for l in ls]
    return max(max(abs(p/q-1), abs(s/t-1)) for p, q, s, t in rows)


assert worst(32, (16, 24, 31)) < 0.01      # corrections fall with n
assert worst(32, (16, 24, 31)) < worst(16, (8, 12, 15))
assert abs(exponent + 6) < 0.05
assert abs(32**4*abs(shell[32])/A - 1) < 0.01
tail_p, tail_l = missing[16]
assert abs(3 * 16.5**3 * tail_p / A - 1) < 0.02   # finite X
assert abs((16.5/16)**3 * tail_p / tail_l / (A/B) - 1) < 0.02
for raw, extrapolated in errors.values():
    assert extrapolated < raw/3
assert errors["principal, X+1/2"][1] < errors["principal"][1]/4
print("PASS")
```

Output:

```
E2 upper bound, r12 basis, degree 6: -0.15765909 hartree
E2 upper bound, r12 basis, degree 8: -0.15766505 hartree
E2 upper bound, r12 basis, degree 10: -0.15766608 hartree
E2 total, grid plus l tail: -0.1576664 hartree
l tail beyond l=31: -1.79 microhartree
1s relaxation (singles) part: -0.1110032 hartree
correlation part: -0.0466633 hartree = -1.2698 eV
B, from cusp integral: 0.175781 hartree
B, from sum rule over f: 0.175781 hartree
A, shell coefficient: 0.48702 hartree
ratio A/B: 2.7706 (constant f: 2.5)
smallest, largest f on the x nodes: 0.3452, 0.5716 hartree
f(0.1) = 0.4347 hartree
f(0.3) = 0.5429 hartree
f(0.5) = 0.5703 hartree
f(0.7) = 0.5185 hartree
f(0.9) = 0.4100 hartree
n l: n^6|e| grid, f (hartree); n^4|c| grid, theory
16 8: 0.5692, 0.5671; 1.0733, 1.0687
16 12: 0.4781, 0.4796; 1.1492, 1.1516
16 15: 0.3633, 0.3648; 1.1651, 1.1718
32 0: 0.3849, 0.3689; 0.6946, 0.6743
32 8: 0.5324, 0.5297; 0.9055, 0.9018
32 16: 0.5696, 0.5689; 1.0625, 1.0611
32 24: 0.4874, 0.4878; 1.1479, 1.1484
32 31: 0.3539, 0.3542; 1.1703, 1.1721
exponent of e from (16,8) to (32,16): -5.999
n^4 |E_shell|, n=4: 0.5100 hartree
n^4 |E_shell|, n=8: 0.4935 hartree
n^4 |E_shell|, n=16: 0.4888 hartree
n^4 |E_shell|, n=32: 0.4875 hartree
(l+1/2)^4 |E_l|, l=8, 16: 0.17289, 0.17498 hartree
B from grid, l to infinity: 0.17574 hartree
X: missing energy (microhartree) principal, l only; ratio
4: 1779.4, 853.6; 2.085
6: 591.2, 262.5; 2.253
8: 264.5, 112.3; 2.355
16: 36.1, 14.2; 2.539
largest gain by re-optimization, X=4, 8, 16: 2.2e-15 hartree
principal: E(5), E(6) = -0.0456877, -0.0460720 hartree
  extrapolated -0.0465999 hartree, error 63.35 microhartree
principal, X+1/2: E(5), E(6) = -0.0456877, -0.0460720 hartree
  extrapolated -0.0466627 hartree, error 0.58 microhartree
l only: E(5), E(6) = -0.0462158, -0.0464008 hartree
  extrapolated -0.0466549 hartree, error 8.37 microhartree
cut p block, loss: 0.00006123, 0.00006123 hartree
PASS
```
